# The tensor operator S12 in coupled spin-triplet states: test program

```python
"""Tensor operator S12 = 3(sigma1.n)(sigma2.n) - sigma1.sigma2 in triplet states.

Result under test: diagonal elements -4, 2, -2/5 in 3P0, 3P1, 3P2 and
<3D1|S12|3S1> = +sqrt(8) for standard Clebsch-Gordan coupled states.
n: unit vector between the particles; sigma1, sigma2: Pauli matrices;
L, S=1, J, M: orbital, spin, total angular momentum and its projection.
The elements are computed by quadrature over the sphere from Pauli matrices,
spherical harmonics and Clebsch-Gordan coefficients.
"""
import math
import numpy as np
from scipy.special import lpmv
from sympy.physics.wigner import clebsch_gordan

TOL = 1e-11

# Quadrature over the sphere, exact for the polynomial degrees needed here
x_nodes, x_weights = np.polynomial.legendre.leggauss(10)
phi_nodes = 2 * np.pi * np.arange(20) / 20
cos_t = np.repeat(x_nodes, 20)
phi = np.tile(phi_nodes, 10)
weight = np.repeat(x_weights, 20) * 2 * np.pi / 20
sin_t = np.sqrt(1 - cos_t**2)
n = np.stack([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t], axis=1)

# Spin operators in the product basis uu, ud, du, dd
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
sigma1 = np.array([np.kron(p, np.eye(2)) for p in pauli])
sigma2 = np.array([np.kron(np.eye(2), p) for p in pauli])
sigma_dot = sum(sigma1[a] @ sigma2[a] for a in range(3))
s1n = np.einsum('pa,aij->pij', n, sigma1)
s2n = np.einsum('pa,aij->pij', n, sigma2)
S12 = 3 * s1n @ s2n - sigma_dot

# Operator identities at every quadrature direction
spin = (sigma1 + sigma2) / 2
spin_sq = sum(s @ s for s in spin)
spin_n = np.einsum('pa,aij->pij', n, spin)
assert np.allclose(S12, 2 * (3 * spin_n @ spin_n - spin_sq), atol=TOL)
singlet = np.array([0, 1, -1, 0]) / math.sqrt(2)
assert np.allclose(S12 @ singlet, 0, atol=TOL)

# Cartesian triplet states: S_a|e_b> = i eps_abc |e_c>
r2 = math.sqrt(2)
cart = np.array([[-1, 0, 0, 1], [1j, 0, 0, 1j], [0, 1, 1, 0]]) / r2
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c], eps[b, a, c] = 1, -1
for a in range(3):
    for b in range(3):
        assert np.allclose(spin[a] @ cart[b], 1j * eps[a, b] @ cart, atol=TOL)

# Action on vector fields and the quadratic identity within the triplet
S12_cart = np.einsum('ai,pij,bj->pab', cart.conj(), S12, cart)
vector_rule = 2 * np.eye(3) - 6 * np.einsum('pa,pb->pab', n, n)
assert np.allclose(S12_cart, vector_rule, atol=TOL)
assert np.allclose(S12_cart @ S12_cart, 8 * np.eye(3) - 2 * S12_cart, atol=TOL)
local_eigs = np.linalg.eigvalsh(S12_cart)
assert np.allclose(local_eigs, [-4, 2, 2], atol=TOL)


def spherical_harmonic(l, m):
    k = abs(m)
    norm = math.sqrt((2 * l + 1) / (4 * math.pi)
                     * math.factorial(l - k) / math.factorial(l + k))
    y = norm * lpmv(k, l, cos_t) * np.exp(1j * k * phi)
    return y if m >= 0 else (-1)**k * y.conj()


triplet = {1: np.array([1, 0, 0, 0]), 0: np.array([0, 1, 1, 0]) / r2,
           -1: np.array([0, 0, 0, 1])}


def coupled_state(L, J, M):
    psi = np.zeros((len(weight), 4), dtype=complex)
    for ms in (-1, 0, 1):
        if abs(M - ms) <= L:
            cg = float(clebsch_gordan(L, 1, J, M - ms, ms, M))
            psi += cg * np.outer(spherical_harmonic(L, M - ms), triplet[ms])
    return psi


def overlap(f, g):
    return np.einsum('p,pi,pi->', weight, f.conj(), g)


def element(f, g):
    return np.einsum('p,pi,pij,pj->', weight, f.conj(), S12, g)


# Every state and every cross element, compared with the derived values
channels = {'3S1': (0, 1), '3P0': (1, 0), '3P1': (1, 1),
            '3P2': (1, 2), '3D1': (2, 1), '3F2': (3, 2)}
states = {(name, M): coupled_state(L, J, M)
          for name, (L, J) in channels.items() for M in range(-J, J + 1)}
derived = {('3S1', '3S1'): 0, ('3P0', '3P0'): -4, ('3P1', '3P1'): 2,
           ('3P2', '3P2'): -2 / 5, ('3D1', '3D1'): -2, ('3F2', '3F2'): -8 / 5,
           ('3S1', '3D1'): math.sqrt(8), ('3P2', '3F2'): 6 * math.sqrt(6) / 5}
worst = 0.0
for (name_a, Ma), f in states.items():
    for (name_b, Mb), g in states.items():
        same = (name_a, Ma) == (name_b, Mb)
        assert abs(overlap(f, g) - same) < TOL
        value = derived.get((name_a, name_b), derived.get((name_b, name_a), 0))
        expected = value if Ma == Mb else 0
        worst = max(worst, abs(element(f, g) - expected))
assert worst < TOL

# Vector-field forms of the coupled states with M = 0
z = np.array([0.0, 0.0, 1.0])
Q = np.diag([-1.0, -1.0, 2.0])
nz = n[:, 2:3]
fields = {'3P0': n, '3P1': np.cross(n, z) * math.sqrt(3 / 2),
          '3P2': n @ Q / math.sqrt(np.trace(Q @ Q) / 3),
          '3S1': np.tile(z, (len(n), 1)), '3D1': -(3 * n * nz - z) / r2}
for name, v in fields.items():
    ov = overlap(states[name, 0], v @ cart / math.sqrt(4 * math.pi))
    signed = name in ('3S1', '3D1')
    assert abs((ov if signed else abs(ov)) - 1) < TOL

# Sphere averages for a general symmetric traceless matrix
G = np.random.default_rng(1).normal(size=(3, 3))
G = G + G.T
G -= np.eye(3) * np.trace(G) / 3
mean = weight / (4 * np.pi)
avg_Qn = mean @ np.sum((n @ G)**2, axis=1)
avg_nQn = mean @ np.einsum('pi,ij,pj->p', n, G, n)**2
trG2 = np.trace(G @ G)
assert abs(avg_Qn - trG2 / 3) < TOL * max(1, trG2)
assert abs(avg_nQn - 2 * trG2 / 15) < TOL * max(1, trG2)


def block(names):
    return np.array([[element(states[a, 0], states[b, 0]).real
                      for b in names] for a in names])


block1, block2 = block(['3S1', '3D1']), block(['3P2', '3F2'])
eig1, vec1 = np.linalg.eigh(block1)
eig2 = np.linalg.eigvalsh(block2)
assert np.allclose(eig1, [-4, 2], atol=TOL)
assert np.allclose(eig2, [-4, 2], atol=TOL)
d_weight_eig = vec1[1, 1]**2
assert abs(d_weight_eig - 1 / 3) < TOL

# Worked example with round model parameters
strength = 1.5   # MeV, radial average of the tensor potential
p_d = 0.05       # D-wave weight of a J = 1 state
diag = {k: element(states[k, 0], states[k, 0]).real for k in channels}
shifts = [strength * diag[k] for k in ('3P0', '3P1', '3P2')]
weighted_sum = sum((2 * J + 1) * e for J, e in enumerate(shifts))
assert abs(weighted_sum) < TOL * 10
mixed = {}
for sign in (1, -1):
    psi = (math.sqrt(1 - p_d) * states['3S1', 1]
           + sign * math.sqrt(p_d) * states['3D1', 1])
    mixed[sign] = element(psi, psi).real
    formula = sign * 2 * math.sqrt(8 * p_d * (1 - p_d)) - 2 * p_d
    assert abs(mixed[sign] - formula) < TOL


def show(label, value, unit='dimensionless', digits=6):
    value = round(float(value), digits) + 0.0   # removes a negative zero
    print(f'{label}: {value:.{digits}f} {unit}')


print('Elements of S12 from quadrature over the sphere')
for name in channels:
    show(f'<{name}|S12|{name}>', diag[name])
show('<3D1|S12|3S1>', block1[1, 0])
show('<3F2|S12|3P2>', block2[1, 0])
print(f'largest deviation from derived values below {TOL:.0e}')
print('number of coupled states compared:', len(states))
show('J=1 even-parity block, lower eigenvalue', eig1[0])
show('J=1 even-parity block, upper eigenvalue', eig1[1])
show('D weight in the upper J=1 eigenvector', d_weight_eig)
show('J=2 odd-parity block, lower eigenvalue', eig2[0])
show('J=2 odd-parity block, upper eigenvalue', eig2[1])
print('Worked example')
show('radial average of tensor potential', strength, 'MeV', 2)
for J, energy in enumerate(shifts):
    show(f'first-order shift of 3P{J}', energy, 'MeV', 3)
show('(2J+1)-weighted sum of shifts', weighted_sum, 'MeV', 3)
show('D-wave weight of mixed J=1 state', p_d, digits=2)
show('<S12>, positive relative sign', mixed[1], digits=4)
show('<S12>, negative relative sign', mixed[-1], digits=4)
show('part of <S12> from D wave alone', p_d * diag['3D1'], digits=4)
show('interference part, positive sign', mixed[1] - p_d * diag['3D1'], digits=4)
print('PASS')
```

It prints:

```
Elements of S12 from quadrature over the sphere
<3S1|S12|3S1>: 0.000000 dimensionless
<3P0|S12|3P0>: -4.000000 dimensionless
<3P1|S12|3P1>: 2.000000 dimensionless
<3P2|S12|3P2>: -0.400000 dimensionless
<3D1|S12|3D1>: -2.000000 dimensionless
<3F2|S12|3F2>: -1.600000 dimensionless
<3D1|S12|3S1>: 2.828427 dimensionless
<3F2|S12|3P2>: 2.939388 dimensionless
largest deviation from derived values below 1e-11
number of coupled states compared: 20
J=1 even-parity block, lower eigenvalue: -4.000000 dimensionless
J=1 even-parity block, upper eigenvalue: 2.000000 dimensionless
D weight in the upper J=1 eigenvector: 0.333333 dimensionless
J=2 odd-parity block, lower eigenvalue: -4.000000 dimensionless
J=2 odd-parity block, upper eigenvalue: 2.000000 dimensionless
Worked example
radial average of tensor potential: 1.50 MeV
first-order shift of 3P0: -6.000 MeV
first-order shift of 3P1: 3.000 MeV
first-order shift of 3P2: -0.600 MeV
(2J+1)-weighted sum of shifts: 0.000 MeV
D-wave weight of mixed J=1 state: 0.05 dimensionless
<S12>, positive relative sign: 1.1329 dimensionless
<S12>, negative relative sign: -1.3329 dimensionless
part of <S12> from D wave alone: -0.1000 dimensionless
interference part, positive sign: 1.2329 dimensionless
PASS
```
